Alkemade's theorem for liquidus valleys, worked out for a model Ga–In–Sb melt

A ternary melt that is saturated with two solids at once has a composition on a line in the composition triangle. The liquidus surfaces of the two solids meet along this line, here called the valley. The theorem derived below locates the highest temperature on the valley: it lies where the valley crosses the straight line through the compositions of the two solids.

1. Premises and conventions

The components 1, 2, 3 are Ga, In, Sb. Compositions are mole fractions, and molar quantities refer to one mole of atoms unless a formula unit is named. The three phases in equilibrium are

- the liquid L, with composition x = (x₁, x₂, x₃), all three fractions positive, and molar entropy s_L,
- the solid a, with composition a = (a₁, a₂, a₃) and molar entropy s_a,
- the solid b, with composition b = (b₁, b₂, b₃) and molar entropy s_b.

The segment between a and b in the composition triangle is the join. The straight line through a and b beyond the segment is its extension.

The premises are:

(P1) The pressure is constant, and the three phases are in equilibrium along a smooth line.
(P2) The compositions a and b are different. In sections 2 to 5 both solids are stoichiometric, so a and b are fixed. Section 6 admits mixed crystals.
(P3) The liquid is stable: at fixed temperature and pressure its molar Gibbs energy has a positive second derivative in every direction of composition.
(P4) Where L lies on the line through a and b, forming the liquid from the two solids absorbs heat. The matching entropy change Δs, defined in section 4, is then positive.

With three components, three phases and fixed pressure, the phase rule leaves 3 − 3 + 1 = 1 degree of freedom. One parameter therefore describes the valley, and the temperature T is a function of it.

2. Three linear equations

Let μ₁, μ₂, μ₃ be the chemical potentials of the components in the liquid. The Gibbs–Duhem relation of the liquid at constant pressure is

x₁dμ₁ + x₂dμ₂ + x₃dμ₃ = −s_L dT.

A stoichiometric solid a has a molar Gibbs energy g_a(T). Its equilibrium with the liquid requires a₁μ₁ + a₂μ₂ + a₃μ₃ = g_a(T). This holds all along the valley, so it may be differentiated. With dg_a/dT = −s_a at constant pressure,

a₁dμ₁ + a₂dμ₂ + a₃dμ₃ = −s_a dT,

and in the same way

b₁dμ₁ + b₂dμ₂ + b₃dμ₃ = −s_b dT.

These are three homogeneous linear equations for the four unknowns dμ₁, dμ₂, dμ₃ and dT.

3. The temperature step is proportional to a determinant

Define the determinant whose rows are the three compositions:

D = det[x, a, b].

Let D₁, D₂, D₃ be the determinants obtained from D when column 1, 2 or 3 is replaced by the column (s_L, s_a, s_b). Cramer's rule, multiplied through by D, gives

x₁D₁ + x₂D₂ + x₃D₃ = s_L D,

and the corresponding equations for the rows a and b. Both sides are polynomials in the entries. They agree wherever D ≠ 0, and by continuity they also agree where D = 0.

Comparison with section 2 shows that the three equations are solved by

dT = D dτ,  dμᵢ = −Dᵢ dτ,

where dτ is a common factor. If D, D₁, D₂, D₃ are not all zero, the three equations are independent. Three independent equations in four unknowns leave one direction of solution, so this is the full solution. Its factor dτ defines a parameter τ along the valley, which has the unit of temperature.

The first result is therefore

dT/dτ = D = det[x, a, b].

The fractions in each row sum to one. The determinant vanishes when the three rows are linearly dependent, which means that the three points lie on one straight line in the triangle. The temperature is thus stationary where the valley meets the join or its extension. Section 4 confirms that D₁, D₂, D₃ do not all vanish there.

4. The reaction at the crossing

At a crossing, D = 0, and since a and b are different, there are numbers p and q with

x = p a + q b,  p + q = 1.

Both numbers are positive if L lies between the solids. One is negative if L lies on the extension. The molar entropy change for forming the liquid from the solids is

Δs = s_L − p s_a − q s_b.

For positive p and q the reaction is p a + q b → L. For negative q it is p a → L + |q| b, and correspondingly for negative p.

Now subtract p times row a and q times row b from the first row of Dᵢ. This leaves the determinant unchanged. The first row becomes zero except in column i, where Δs remains. Hence

Dᵢ = Δs Cᵢ,

with the cofactors

C₁ = a₂b₃ − a₃b₂,
C₂ = a₃b₁ − a₁b₃,
C₃ = a₁b₂ − a₂b₁.

The cofactors would all vanish if a and b were proportional. Since the fractions of each solid sum to one, proportional rows would be equal, which P2 excludes. With Δs > 0, at least one Dᵢ is therefore non-zero, as section 3 required. At the crossing,

dμᵢ/dτ = −Δs Cᵢ.

5. The stationary point is a maximum

Write a prime for d/dτ. Expansion of D along its first row gives D = C₁x₁ + C₂x₂ + C₃x₃. The solids are fixed, so the cofactors are constant, and

T″ = D′ = C₁x₁′ + C₂x₂′ + C₃x₃′.

At the crossing, Cᵢ = −μᵢ′/Δs from section 4. Therefore

T″ = −Q/Δs,  Q = x₁′μ₁′ + x₂′μ₂′ + x₃′μ₃′.

The sign of Q follows from the stability of the liquid. At the crossing T′ = 0, so to first order the potentials change through composition alone. Consider the molar Gibbs energy g_L = Σ xᵢμᵢ at fixed temperature along the straight path x + εx′, where ε is a small number. Its first derivative is Σ xᵢ′μᵢ, because the remaining term Σ xᵢ dμᵢ/dε vanishes by the Gibbs–Duhem relation. A second differentiation gives Σ xᵢ′ dμᵢ/dε, which at ε = 0 is Q. So Q is the second derivative of g_L in the direction x′.

This direction is not zero. If x′ and T′ both vanished, all μᵢ′ would vanish too, but section 4 showed that they do not. Premise P3 then gives Q > 0, and with P4

T″ < 0.

The temperature has a maximum at the crossing. The proof used the sign of Δs and not the signs of p and q, so it covers the join and its extension alike.

The maximum is also the highest point of the whole connected valley. At each crossing D changes from positive to negative as τ grows. Between two successive crossings of this kind D would have to return from negative to positive, which would need a further crossing of the opposite kind. None exists under P4. A connected valley therefore has at most one crossing, and the temperature falls steadily along the valley on both sides of it.

6. Mixed crystals on the GaSb–InSb join

The result extends to two coexisting mixed crystals in which half of the atoms are Sb. Let solid a be GaᵤIn₁₋ᵤSb and solid b be GaᵥIn₁₋ᵥSb, with u > v. Their compositions are

a = (u/2, (1−u)/2, 1/2),  b = (v/2, (1−v)/2, 1/2),

and u and v may change along the valley.

The third equation type of section 2 must be checked for such a crystal. Its Gibbs–Duhem relation in the components GaSb and InSb is

(u/2) dμ(GaSb) + ((1−u)/2) dμ(InSb) = −s_a dT.

Equilibrium with the liquid requires μ(GaSb) = μ₁ + μ₃ and μ(InSb) = μ₂ + μ₃. Insertion gives a₁dμ₁ + a₂dμ₂ + a₃dμ₃ = −s_a dT, the same equation as before. Solid b follows in the same way, and sections 3 and 4 apply unchanged.

With z = x₃ for the Sb fraction of the liquid, the determinant is

D = (u − v)(2z − 1)/4.

It vanishes at z = 1/2. There the terms of D′ that contain u′ and v′ are multiplied by 2z − 1 = 0, so D′ = (u − v)z′/2. This equals C₁x₁′ + C₂x₂′ + C₃x₃′, and section 5 holds as well. Since D′ ≠ 0, also z′ ≠ 0: the valley passes through the line z = 1/2 and does not merely touch it.

7. A model that can be solved in closed form

The illustration uses a model Ga–In–Sb system. As an assumed constraint, the solids are stoichiometric GaSb (solid a) and stoichiometric InSb (solid b), while mixed crystals and all further solids are excluded. The liquid is assumed to be ideal, μᵢ = μᵢ°(T) + RT ln xᵢ, where μᵢ° belongs to the pure liquid component. The temperatures found are properties of this model.

Let T_a and T_b be the melting temperatures of the two compounds, and S_a and S_b their entropies of fusion per mole of formula units. Enthalpies and entropies of fusion are assumed to be independent of temperature. The Gibbs energy of fusion of GaSb is then S_a(T_a − T).

A melt of equal parts Ga and Sb has, per mole of formula units, the Gibbs energy μ₁° + μ₃° − 2RT ln 2. Solid GaSb lies lower by the Gibbs energy of fusion:

G(GaSb) = μ₁° + μ₃° − 2RT ln 2 − S_a(T_a − T).

Saturation requires μ₁ + μ₃ = G(GaSb). The standard terms cancel, and

4x₁z = E_a,  E_a = exp[−(S_a/R)(T_a/T − 1)].

Likewise, for InSb,

4x₂z = E_b,  E_b = exp[−(S_b/R)(T_b/T − 1)].

Adding both and using x₁ + x₂ = 1 − z gives the equation of the valley:

E_a(T) + E_b(T) = 4z(1 − z).

The left side increases with T. The right side is largest at z = 1/2, where it equals 1. The model thus reaches its highest valley temperature on the join, as the theorem demands.

The slope can be compared with the determinant. Here u = 1 and v = 0, so D = (2z − 1)/4. Differentiate the valley equation, with dE_a/dT = E_aS_aT_a/(RT²) and the corresponding expression for b, and then replace E_a by 4x₁z and E_b by 4x₂z:

dT/dz = −4D RT²/(zH),  H = x₁S_aT_a + x₂S_bT_b.

The slope is proportional to D. The minus sign means that z decreases as τ increases.

The curvature at z = 1/2 follows from this slope. There D = 0 and dD/dz = 1/2, so

d²T/dz² = −4RT²/H.

The general formula of section 5 gives the same. At a stationary point a change of parameter multiplies T″ and Q by the same square, so d²T/dz² = −Q/Δs with Q formed from derivatives with respect to z. At the crossing T is stationary, hence x₁ = E_a/(4z) gives dx₁/dz = −2x₁, and likewise dx₂/dz = −2x₂. For the ideal liquid,

Q = RT Σ (dxᵢ/dz)²/xᵢ = RT(4x₁ + 4x₂ + 2) = 4RT.

One mole of atoms of this liquid forms from x₁ moles of GaSb and x₂ moles of InSb. Melting them takes the heat H, and mixing the ideal melts takes none. The reaction is at equilibrium, so TΔs = H. This makes Δs positive, in accordance with P4, and −Q/Δs = −4RT²/H.

8. Numerical illustration

Take the assumed melting temperatures T_a = 1000 K and T_b = 800 K, and the assumed entropies of fusion S_a = 65 J/(mol K) and S_b = 60 J/(mol K) per mole of formula units. For each chosen z, the valley equation is solved for T. The saturation conditions then give x₁ = E_a/(4z) and x₂ = E_b/(4z).

z (Sb) | D | T in K | x₁ (Ga) | x₂ (In)
0.3 | -0.10 | 768.6 | 0.079 | 0.621
0.4 | -0.05 | 782.0 | 0.071 | 0.529
0.5 | 0 | 786.2 | 0.060 | 0.440
0.6 | 0.05 | 782.0 | 0.047 | 0.353
0.7 | 0.10 | 768.6 | 0.034 | 0.266

The temperature is highest in the row with D = 0 and falls towards both the metal-rich and the Sb-rich side. Equal distances from z = 1/2 give equal temperatures, because 4z(1 − z) is symmetric about that point.

At the maximum the entropy change is Δs = H/T = 31.8 J/(mol K) per mole of atoms, and the curvature is d²T/dz² = −822 K. The parabola with this curvature predicts a drop of 4.11 K between z = 0.5 and z = 0.4. The valley equation gives 4.17 K.

A mass balance shows what this means for a cooling melt. Let n moles of atoms of liquid on the valley deposit a small amount dn_s of the two solids, in any proportion. Both solids have the Sb fraction 1/2, so

n dz = (z − 1/2) dn_s.

A melt with z > 1/2 becomes richer in Sb, and a melt with z < 1/2 becomes poorer in Sb. In both cases deposition moves the liquid away from the join and down the valley. A melt at the crossing itself keeps z = 1/2 and solidifies in the model at the constant temperature of 786.2 K.